# Vacancy charge populations after a quench: two neutrality problems, one frozen total

An oxide film is annealed at 1273 K and quenched to 300 K. Solving its vacancy equilibrium at 300 K gives a neutral-vacancy density of about 380 cm$^{-3}$. Keeping the number of vacancies made at the anneal, as if oxygen exchange stopped when cooling began, and letting only electrons rearrange, gives $1.7\times10^{18}$ cm$^{-3}$. The formation energy, electronic levels and doping are the same in both calculations. The difference of more than fifteen orders of magnitude comes from which reactions are allowed to proceed at 300 K.

## What the naive calculation assumes

Consider an oxide with $S$ oxygen sites per volume. A vacancy can have charge $q=0,1,2$, written V$^0$, V$^+$, V$^{2+}$, with density $c_q$. The film also contains a density $A$ of fixed, negatively ionized acceptors. Energies are measured from the valence-band edge, the gap is $G$ and the Fermi level is $F$. The algebra is in atomic units and $T$ stands for the thermal energy $k_BT$. Numbers are in eV and cm$^{-3}$.

To create a vacancy of charge $q$, an oxygen atom goes to the oxygen reservoir and $q$ electrons go to the electron reservoir at energy $F$. The formation energy therefore rises by $F$ for each electron removed:

$$E_q=E_0+qF-L_q,\qquad L_0=0 .$$

The constants follow from the transition levels. At $F=\varepsilon_{10}$ the charges 0 and 1 cost the same, so $L_1=\varepsilon_{10}$. At $F=\varepsilon_{21}$ the charges 1 and 2 cost the same, so $F=L_2-L_1$ there, and $L_2=\varepsilon_{10}+\varepsilon_{21}$. The oxygen chemical potential enters through $E_0$ alone.

The example takes $G=5.8$, $\varepsilon_{10}=3.4$, $\varepsilon_{21}=3.6$ and $E_0=1.2$ eV, with $S=5.5\times10^{22}$ and $A=10^{19}$ cm$^{-3}$. The thermal energy is 0.1097 eV at 1273 K and 0.02585 eV at 300 K.

The naive calculation uses $c_0\simeq S e^{-E_0/T}$ at 300 K. The exponent is $1.2/0.02585=46.4$, which leaves almost no neutral vacancies. The formula presumes that oxygen can still enter the film and fill vacancies. If that exchange stopped during cooling, the formula answers a different question. The total must be taken from the anneal, where exchange did occur.

## The anneal: oxygen and electrons both free

Take dilute vacancies that do not interact. Each site then fluctuates independently. An occupied site has statistical weight 1, and a vacancy of charge $q$ has weight

$$w_q=g_q e^{-E_q/T},\qquad g_0=1,\; g_1=2,\; g_2=1 .$$

The factor 2 counts the spin directions of the unpaired electron in V$^+$. The probability of each state is its weight divided by the sum for the site, so

$$c_q=S\,\frac{w_q}{1+w_0+w_1+w_2}. \tag{1}$$

Electrons and holes in the bands are also needed. For a parabolic conduction band of mass $m_e$, two spins and $k=\sqrt{2m_eE}$ give the density of states

$$\frac{k^2}{\pi^2}\frac{dk}{dE}=\frac{\sqrt2\,m_e^{3/2}}{\pi^2}\sqrt E .$$

When $F$ lies many $T$ below the band, the Fermi function becomes an exponential. With $\int_0^\infty\sqrt E\,e^{-E/T}dE=\tfrac{\sqrt\pi}{2}T^{3/2}$,

$$n=N_c e^{-(G-F)/T},\qquad N_c=\frac{\sqrt2\,m_e^{3/2}}{\pi^2}\frac{\sqrt\pi}{2}T^{3/2}=2\left(\frac{m_eT}{2\pi}\right)^{3/2}.$$

The same steps for holes give $p=N_v e^{-F/T}$. Both masses are set to the free-electron mass.

The Fermi level is fixed by charge neutrality, positive charge on the left:

$$p+c_1+2c_2=n+A. \tag{2}$$

In the example $n$ and $p$ turn out to be at most $10^{11}$ cm$^{-3}$ at the anneal, against $A=10^{19}$ cm$^{-3}$, so the solution can be followed by hand. First, $1.2/0.1097=10.94$ gives $c_0=9.76\times10^{17}$ cm$^{-3}$. Let $y=e^{(\varepsilon_{10}-F)/T}$. Then

$$c_1=2c_0y,\qquad c_2=c_0y^2e^{(\varepsilon_{21}-\varepsilon_{10})/T}=6.19\,c_0y^2 .$$

Neutrality divided by $c_0$ becomes $12.38y^2+2y=10.24$, whose positive root is $y=0.832$. Hence $F=3.4-0.1097\ln0.832=3.420$ eV, and the densities are

$$c_0=0.976,\quad c_1=1.625,\quad c_2=4.187\quad(10^{18}\ \mathrm{cm^{-3}}).$$

Their sum is the total to be frozen, $C=6.79\times10^{18}$ cm$^{-3}$, or $6.79\times10^{-6}$ per cubic angstrom. It occupies about one oxygen site in 8000, which supports the dilute statistics.

## Why the anneal charges cannot simply be kept

One could carry these three densities to 300 K unchanged. That freezes too much, because an electron can pass between vacancies without any atom leaving the film.

One could instead keep the anneal Fermi level and only lower $T$. That breaks neutrality. At $F=3.420$ eV and 300 K,

$$\frac{c_2}{c_0}=e^{(7.0-2F)/T}\approx e^{6.2}\approx 480,\qquad \frac{c_1}{c_0}=2e^{(3.4-F)/T}\approx0.9 .$$

Nearly every vacancy would be doubly charged. The positive charge would be about $2C=1.36\times10^{19}$ cm$^{-3}$, against $10^{19}$ cm$^{-3}$ of acceptors. The Fermi level must therefore be found again, under the constraint that $C$ is fixed.

## The quench: a fixed number of vacancies

Suppose $N$ vacancies sit on $M$ sites. There are $\binom MN$ ways to place them, and each vacancy independently takes one of its charge states. The sum over states is

$$Z_N=\binom MN\,(w_0+w_1+w_2)^N .$$

The placement factor does not depend on charge. The probability that a given vacancy has charge $q$ is thus $w_q/(w_0+w_1+w_2)$, and

$$c_q=C\,\frac{w_q}{w_0+w_1+w_2}. \tag{3}$$

Every $w_q$ contains the factor $e^{-E_0/T}$, which cancels. The oxygen reservoir now acts only through the inherited $C$. Equation (3) is inserted in the same neutrality condition (2), at $T$ for 300 K.

Equations (1) and (3) were tested by summing explicitly over all configurations of four sites at 1273 K, with $E_0=0.1$ eV and $F=3.45$ eV. The unrestricted sum reproduced (1), and the sum restricted to two vacancies reproduced (3).

## One root, and a stable way to find it

A solver needs to know that it has found the only solution. From $dw_q/dF=-q\,w_q/T$, the mean charge $\langle q\rangle=\sum_q q\,w_q/\sum_q w_q$ obeys

$$\frac{d\langle q\rangle}{dF}=-\frac{\langle q^2\rangle-\langle q\rangle^2}{T}.$$

Also $dp/dF=-p/T$ and $dn/dF=n/T$. The net charge $Q=p-n+C\langle q\rangle-A$ after the quench therefore has slope

$$\frac{dQ}{dF}=-\frac{n+p+C\left(\langle q^2\rangle-\langle q\rangle^2\right)}{T}<0 .$$

At the anneal the same argument holds with averages over all sites, occupied ones counting as $q=0$, and with $S$ in place of $C$. For very low $F$ the holes make $Q$ positive. For very high $F$ the electrons make it negative. Each stage has one root within these formulas.

The function given to the root finder is

$$f(F)=\ln(p+c_1+2c_2)-\ln(n+A),\qquad A\ge0 .$$

The first logarithm falls with $F$ and the second does not, so $f$ has the same single root as $Q$. The logarithms matter most when $A=0$. Both sides of (2) can then be minute at 300 K, and an absolute tolerance on $Q$ would accept a wrong Fermi level. The scheme is:

1. At the anneal temperature, bracket and solve $f(F)=0$ using (1).
2. Store $C=c_0+c_1+c_2$ and discard the anneal Fermi level.
3. At 300 K, bracket and solve $f(F)=0$ again using (3) with this $C$.

In evaluating (3), the largest exponent is subtracted from all three before exponentiating. This leaves the ratios unchanged and avoids overflow.

## What the electrons do on cooling

When band carriers are negligible, the second stage can be solved in closed form. Form the ratio in which $F$ and $E_0$ cancel:

$$K\equiv\frac{c_1^2}{c_0c_2}=\frac{g_1^2}{g_0g_2}e^{(E_0+E_2-2E_1)/T}=4e^{U/T}.$$

The exponent follows from the level constants:

$$U=E_0+E_2-2E_1=2L_1-L_2=\varepsilon_{10}-\varepsilon_{21}.$$

This is the energy of the reaction $2\mathrm V^+\to\mathrm V^0+\mathrm V^{2+}$. Here $U=-0.2$ eV, so the reaction releases energy.

Neutrality, $c_1+2c_2=A$, and the fixed total give

$$c_2=b-\frac{c_1}{2},\quad c_0=C-c_1-c_2=a-\frac{c_1}{2},\quad b=\frac A2,\quad a=C-\frac A2 .$$

So $c_0+c_1/2=a$ is conserved by the quench: each pair of V$^+$ that disappears leaves one V$^0$. Inserting both densities in the definition of $K$, and using $a+b=C$,

$$c_1^2=K\left(ab-\frac C2c_1+\frac{c_1^2}{4}\right),$$

$$\left(1-\frac K4\right)c_1^2+\frac{KC}{2}c_1-Kab=0 .$$

Solving, and multiplying numerator and denominator by the conjugate of the numerator, gives

$$c_1=\frac{2Kab}{\dfrac{KC}{2}+\sqrt{\left(\dfrac{KC}{2}\right)^2+4\left(1-\dfrac K4\right)Kab}} . \tag{4}$$

This form holds for $0<A<2C$. It selects the smallest positive root, the one that keeps $c_0$ and $c_2$ positive, and it stays regular at $K=4$.

For the example at 300 K, $K=1.747\times10^{-3}$. In units of $10^{18}$ cm$^{-3}$, $C=6.789$, $a=1.789$ and $b=5$. Then $KC/2=0.00593$ and $Kab=0.01562$, the square root is 0.2500, and

$$c_1=\frac{0.03124}{0.2559}=0.122,\qquad c_0=1.789-0.061=1.728,\qquad c_2=5-0.061=4.939 .$$

The full root search gives the same values. The Fermi level follows from $c_2/c_0$:

$$F=3.5-\frac T2\ln\frac{4.939}{1.728}=3.486\ \mathrm{eV}.$$

The quench changes the shares of V$^0$, V$^+$ and V$^{2+}$ from 14, 24 and 62 % to 25, 2 and 73 %. Keeping the anneal charges would overstate V$^+$ thirteenfold and put V$^0$ 44 % below its re-equilibrated value.

The naive calculation at 300 K gives a total of $5.0\times10^{18}$ cm$^{-3}$, only 26 % below the frozen one. Acceptors still require $A/2$ doubly charged vacancies. The missing part is $a$, which is the part that supplies the neutral vacancies. Agreement in the total is therefore a poor guide to agreement in the charge populations.

## The sign of $U$ decides which species survives

For $U<0$, cooling drives $K$ to zero, so $c_1\to0$, $c_0\to C-A/2$ and $c_2\to A/2$. For $U>0$, $K$ grows without bound. Since $c_1$ stays finite, the product $c_0c_2$ must vanish. If $C<A<2C$, the neutral state empties first, leaving

$$c_0\to0,\qquad c_1\to2C-A,\qquad c_2\to A-C .$$

If $A<C$, the doubly charged state empties instead, leaving $c_1\to A$ and $c_0\to C-A$.

Exchange the two levels, so that $U=+0.2$ eV, and hold $E_0$, $A$ and both temperatures fixed. The anneal now gives $C=9.23\times10^{18}$ cm$^{-3}$, which lies in the first range. At 300 K the densities of V$^0$, V$^+$ and V$^{2+}$ are 0.010, 8.4 and 0.78 in units of $10^{18}$ cm$^{-3}$. Moving each level by 0.2 eV has turned V$^+$ from the rarest species into the dominant one. The change in $U$ is 0.4 eV, so predicting the unpaired-spin density of this film needs $U$ to much better than 0.4 eV.

The total is less sensitive to the levels. With carriers negligible, $c_1+2c_2=A$ confines $c_1+c_2$ to the interval from $A/2$ to $A$. At fixed $c_0$, a change of the levels can then move $C$ only between $c_0+A/2$ and $c_0+A$. Levels close to a band edge can break this rule, because electrons or holes then enter the charge balance. Changes in $E_0$ are not confined in this way. A formation entropy of $3k_B$, equivalent to lowering $E_0$ by 0.33 eV at 1273 K, raises $C$ to $2.7\times10^{19}$ cm$^{-3}$. The excess $a$ then becomes $2.2\times10^{19}$ cm$^{-3}$, about twelve times larger.

## When each equilibrium is reached

The scheme assumes that electrons equilibrate fully at 300 K. Thermal emission cannot achieve this here. To convert V$^+$ to V$^{2+}$, an electron must climb $\Delta=G-\varepsilon_{21}=2.2$ eV to the conduction band. Detailed balance with capture gives, apart from a spin factor of two, the emission time

$$t_{\rm em}\simeq\frac{e^{\Delta/T}}{\sigma vN_c},$$

where $\sigma$ is the capture area and $v$ the thermal speed. For a rough $\sigma=10^{-15}$ cm$^2$, this time reaches 1 s near 900 K and exceeds $10^{25}$ s at 300 K. With $C$ fixed, equilibrium at 893 K has $1.2\times10^{18}$ cm$^{-3}$ of V$^+$, ten times the 300 K value. If emission is the only route and cooling takes seconds, that is much the better estimate. Recapture by V$^{2+}$ slows the conversion further, and the rate equations for cooling in 1 to 10 s leave 1.3 to $1.4\times10^{18}$ cm$^{-3}$.

Tunnelling between V$^+$ neighbours, about 4.7 nm apart at the anneal density, offers another route. Under a barrier $\Delta$ the electron's amplitude decays as $e^{-\kappa d}$ with distance $d$, where $\kappa=\sqrt{2m_t\Delta}$, so the time is roughly $e^{2\kappa d}/\nu$. With a tunnelling mass $m_t$ of 0.2 electron masses and an attempt rate $\nu=10^{13}$ s$^{-1}$, this is about 8 s for a typical initial pair if no lattice rearrangement is needed. A rearrangement barrier of 0.5 eV lengthens this to $2\times10^9$ s. As V$^+$ is used up, the remaining neighbours lie farther apart and direct transfer slows steeply, unless electrons move in shorter hops through other vacancies. The 300 K populations are thus the limit of complete electronic equilibrium, and a film may not reach it in its working life.

The frozen total has its own condition. Diffusion across a thickness $L$ takes about $L^2/D$, with $D=\tfrac16\nu h^2e^{-B/T}$ for hops of length $h=2.6$ angstrom over a barrier $B$, at the same attempt rate $\nu$. With rough migration barriers of 2.4 eV for V$^0$ and 0.7 eV for V$^{2+}$, V$^0$ needs about 280 s to diffuse across 100 nm at 1273 K and $2\times10^6$ s at 900 K. The anneal must therefore last minutes if neutral vacancies carry the exchange, and cooling then stops it. V$^{2+}$ crosses in about $5\times10^{-5}$ s at 1273 K, but its departure must be balanced by electrons. When electrons are scarce they limit this combined flow. With V$^+$ taken as immobile, zero net current gives a time of about $4L^2X/(D_nn)$, where $D_n$ is the electron diffusion coefficient and $X=-T\,\partial C/\partial E_0$ at equilibrium. For a rough electron mobility of 1 cm$^2$/(V s), this is only 0.06 s at 1273 K and reaches 1 s near 1120 K. If one surface stays open to oxygen and the film cools at a constant rate from 1273 to 300 K in 3 s, $C$ freezes at about $5.7\times10^{18}$ cm$^{-3}$, and the excess $a$ is about 0.37 of the value used above. The fraction is 0.56 for cooling in 1 s and 0.24 for 10 s. It also depends on rough inputs: for the 3 s cooling, a gap 0.3 eV narrower in the hot film lowers it to about 0.1, and V$^+$ migrating over a barrier of 1.2 eV lowers it to about 0.04. The 1273 K total therefore applies if the surfaces block oxygen once cooling begins, or if the quench is much faster than this flow.

## A thick HfO$_2$ film and a gate layer

The parameters are round values in the range of HfO$_2$ beside an oxygen-gettering metal. The negative sign of $U$ is a choice made for the example and is not established here for HfO$_2$. The low $E_0$ belongs to such reducing conditions; in an oxidizing ambient it would be several eV higher. The example describes the interior of a 100 nm monitor film, much thicker than a gate dielectric of about 2 nm. Where a contact makes all vacancies neutral, the acceptors leave a charge density $-eA$. Integrating Poisson's equation twice gives a layer of width $W=\sqrt{2\epsilon V/(eA)}$ for a band bending $V$. With relative permittivity 20 and $V=1$ V, $W=15$ nm and the peak field $2V/W$ is 1.35 MV/cm, below the rough breakdown range of several MV/cm. A neutral interior remains in 100 nm. Across 2 nm the same charge bends the bands by only $(2/15)^2\approx0.02$ V, so the electrodes, and not local neutrality, set $F$. If they place it at 3.6 eV with $C$ unchanged, then $c_2/c_0=e^{-0.2/0.02585}\approx4\times10^{-4}$, and the neutral share moves from 25 % to above 99 %. For a gate layer, the electrostatics of the whole stack must replace local neutrality at both stages, because the Debye length at the anneal, 2 to 3 nm, is comparable with the layer thickness.

Interactions between defects are also left out. A linear screening estimate at the anneal, with the acceptors counted as if they too could screen, has a Debye length of 2.1 nm. It lowers the V$^{2+}$ energy by 0.07 eV and changes $C$ by less than 2 %. With the acceptors fixed, the length is 2.6 nm and the shift 0.06 eV, so the change in $C$ is smaller still. If the charges keep their random positions at 300 K, their potential, several hundredths of an eV, exceeds $k_BT$ and can lower the V$^+$ density by about a factor of two. The 300 K value of V$^+$ therefore belongs to the model without interactions. At fixed $C$ the neutral density is much safer: since $c_0=a-c_1/2$, a loss of V$^+$ can raise it by at most 4 %. It does depend on $C$, however: because $a=C-A/2$, a change of 1 % in $C$ changes $a$ by 3.8 %. Binding between an acceptor and V$^{2+}$ at 2.1 angstrom is larger, about 0.7 eV in a continuum estimate that is crude at this distance. Taken at face value, with eight oxygen sites beside each acceptor, it would pair about 40 % of the V$^{2+}$ at the anneal and lower $C$ by 2 to 3 %, and hence $a$ by roughly 10 %. Pairing can also continue after the quench: over the 0.7 eV barrier V$^{2+}$ still hops about 17 times per second at 300 K and can reach an acceptor in roughly ten seconds to a minute, depending on how strongly their attraction is screened and how many acceptors remain free. With the same crude binding energy, and half of it for V$^+$, equilibrium pairing at 300 K would lower V$^+$ to about $3\times10^{15}$ cm$^{-3}$ but raise V$^0$ by only about 3 % at fixed $C$. Where such pairs form, they must be added as a separate species in both neutrality equations. The equilibrium values used above are collected in the numerical output; the cooling, pairing and disorder estimates are not part of it.

## Computed results

```
gap 5.8 eV; (+/0) 3.4 eV; (2+/+) 3.6 eV
neutral formation energy 1.2 eV
O sites 5.50e+22, acceptors 1.00e+19 cm^-3
band masses e,h 1.0 1.0 electron masses
T 1273 K: kT 0.10970 eV, Nc=Nv 2.193e+20 cm^-3, K 6.4605e-01
T 300 K: kT 0.02585 eV, Nc=Nv 2.509e+19 cm^-3, K 1.7467e-03
anneal Fermi level 3.4201 eV
anneal V0,V+,V2+: 9.762e+17 1.625e+18 4.187e+18 cm^-3
anneal n 8.30e+10, p 6.32e+06 cm^-3
frozen total 6.7887e+18 cm^-3 = 6.7887e-06 per cubic angstrom
vacant fraction of O sites 1.234e-04
quenched Fermi level 3.4864 eV
quenched 300 K V0,V+,V2+: 1.728e+18 1.221e+17 4.939e+18 cm^-3
quenched n 3.41e-20, p 6.76e-40 cm^-3
anneal shares V0,V+,V2+ (%): 14.38 23.94 61.68
quenched shares V0,V+,V2+ (%): 25.45 1.8 72.75
V0 + V+/2: anneal 1.7887e+18, quenched 1.7887e+18 cm^-3
quadratic V+ at 300 K 1.2208e+17 cm^-3
wrong: total re-equilibrated at 300 K, V0,V+,V2+: 3.813e+02 1.825e+09 5.000e+18 cm^-3
its Fermi level 3.0203 eV, total 5.0000e+18 cm^-3
levels swapped (U>0), anneal V0,V+,V2+: 9.762e+17 6.502e+18 1.749e+18 cm^-3
levels swapped (U>0), 300 K V0,V+,V2+: 9.924e+15 8.435e+18 7.826e+17 cm^-3
total with formation entropy 3 k: 2.730e+19 cm^-3
relative permittivity 20; anneal Debye length 2.07 nm
screening shift of V2+ 0.070 eV; total with it 6.679e+18 cm^-3
acceptor-V2+ binding at 2.1 angstrom 0.69 eV
depletion width at 1 V bending 14.9 nm, peak field 1.35 MV/cm
film 100 nm, hop 2.6 angstrom, attempts 1e+13 /s
migration barriers V0 2.4, V2+ 0.7 eV
V0 crossing time: 1273 K 2.82e+02 s, 900 K 2.44e+06 s
V2+ crossing time: 1273 K 5.24e-05 s, 300 K 5.10e+04 s
V+ emission depth 2.20 eV, capture area 1e-15 cm2
log10 of emission time in s at 300 K 25.5
emission time reaches 1 s at 893 K
fixed total at that temperature, V0,V+,V2+: 1.171e+18 1.236e+18 4.382e+18 cm^-3
V+ nearest-neighbour distance 4.71 nm, tunnel mass 0.2
tunnelling time without relaxation 8.1e+00 s
with 0.5 eV relaxation barrier at 300 K 2.0e+09 s
```
